# A Linear M–N–C Angle Does Not Prove an Imide Triple Bond: a numerical check

```python
"""
Result under test: a linear M-N-C angle does not prove a full M-N triple bond.
In a trigonal M(NR)3 the tangential nitrogen pair (t1+t2+t3)/sqrt(3) has no
partner among metal s, p, d orbitals; at most 8 of 9 nitrogen pairs can bind.
Symbols: sigma = N orbital along M-N; tangential, perpendicular = N p pairs
in and out of the MN3 plane; sigma_star = empty N-C orbital; bend = 180 degrees
minus M-N-C angle; stiffness = assumed frame energy scale for bending.
Energies are in eV relative to the nitrogen p level, lengths in nm.
All model parameters are round, rough values, not data for one compound.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge

ROOT3 = np.sqrt(3.0)


def symmetric_form(i, j):
    form = np.zeros((3, 3))
    form[i, j] = form[j, i] = ROOT3 / 2
    return form


# d orbitals as quadratic forms: z2, x2-y2, xy, xz, yz
D_FORMS = [np.diag([-0.5, -0.5, 1.0]), np.diag([ROOT3/2, -ROOT3/2, 0.0]),
           symmetric_form(0, 1), symmetric_form(0, 2), symmetric_form(1, 2)]

HOPS = dict(s=2.5, p_sigma=2.5, p_pi=1.0, d_sigma=3.0, d_pi=2.0)
METAL_LEVELS = np.array([6.0] + [9.0]*3 + [4.0]*5)
SIGMA_LEVEL, STAR_LEVEL, BEND_COUPLING = -3.0, 12.0, 2.0
STIFFNESS = 2.0
BOND_LENGTH = 0.175


def ligand_frames(angles_deg, dip_deg=0.0):
    frames = []
    dip = np.radians(dip_deg)
    for phi in np.radians(angles_deg):
        axis = np.array([np.cos(dip)*np.cos(phi),
                         np.cos(dip)*np.sin(phi), -np.sin(dip)])
        tangent = np.array([-np.sin(phi), np.cos(phi), 0.0])
        frames.append((axis, tangent, np.cross(axis, tangent)))
    return frames


def coupling_matrix(frames, hops, pi_scale=1.0):
    v = np.zeros((9, 3*len(frames)))
    for i, (axis, tangent, perp) in enumerate(frames):
        v[0, 3*i] = hops["s"]
        v[1:4, 3*i] = hops["p_sigma"]*axis
        v[4:, 3*i] = [hops["d_sigma"]*(axis @ q @ axis) for q in D_FORMS]
        for k, u in ((1, tangent), (2, perp)):
            v[1:4, 3*i+k] = pi_scale*hops["p_pi"]*u
            v[4:, 3*i+k] = [pi_scale*hops["d_pi"]*2*(axis @ q @ u)/ROOT3
                            for q in D_FORMS]
    return v


def solve(frames, bends=None, bend_type=1, pi_scale=1.0,
          metal_shift=0.0, through_space=0.0):
    n = len(frames)
    size = 9 + 4*n
    h = np.zeros((size, size))
    h[range(9), range(9)] = METAL_LEVELS + metal_shift
    v = coupling_matrix(frames, HOPS, pi_scale)
    h[:9, 9:9+3*n] = v
    h[9:9+3*n, :9] = v.T
    bends = np.zeros(n) if bends is None else np.asarray(bends)
    for i in range(n):
        h[9+3*i, 9+3*i] = SIGMA_LEVEL
        star, pair = 9+3*n+i, 9+3*i+bend_type
        h[star, star] = STAR_LEVEL
        h[star, pair] = h[pair, star] = BEND_COUPLING*np.sin(bends[i])
        for j in range(i):
            a, b = 9+3*i+1, 9+3*j+1
            h[a, b] = h[b, a] = through_space
    energies, vectors = np.linalg.eigh(h)
    assert energies[3*n] - energies[3*n-1] > 1.0
    return energies, vectors


def total_energy(frames, bends, stiffness, bend_type=1, pi_scale=1.0):
    energies, _ = solve(frames, bends, bend_type, pi_scale)
    return (2*energies[:3*len(frames)].sum()
            + stiffness*np.sum(1-np.cos(bends)))


def softening(frames, bend_type=1, pi_scale=1.0):
    """Threshold stiffness for linearity at the first nitrogen, eV/rad^2."""
    e, c = solve(frames, pi_scale=pi_scale)
    nocc = 3*len(frames)
    weights = c[9+bend_type, :nocc]**2
    return 4*BEND_COUPLING**2*np.sum(weights/(STAR_LEVEL-e[:nocc]))


def bond_orders(frames, metal_shift=0.0):
    """Wiberg orders for the first M-N link, split by nitrogen orbital."""
    n = len(frames)
    _, c = solve(frames, metal_shift=metal_shift)
    density = c[:, :3*n] @ c[:, :3*n].T
    by_orbital = np.sum((2*density[:9, 9:9+3*n])**2, axis=0)
    dm = density[:9, :9]
    identity_value = 4*np.trace(dm - dm @ dm)
    assert abs(by_orbital.sum()-identity_value) < 1e-9
    return by_orbital[:3], by_orbital.sum()


tris = ligand_frames([0, 120, 240])
mono = ligand_frames([0])
dark = np.zeros(9)
dark[[1, 4, 7]] = 1/ROOT3

# Orbital overlaps by direct three-dimensional quadrature
line = np.linspace(-0.6, 0.6, 49)
points = np.stack(np.meshgrid(line, line, line, indexing="ij"), -1).reshape(-1, 3)
cell = (line[1]-line[0])**3
METAL_EXP, NITROGEN_EXP = 100.0, 120.0
radial = np.exp(-METAL_EXP*np.sum(points**2, axis=1))


def normalised(values):
    return values/np.sqrt(np.sum(values**2)*cell)


metal_functions = [normalised(radial)]
metal_functions += [normalised(points[:, i]*radial) for i in range(3)]
metal_functions += [normalised(np.sum((points @ q)*points, axis=1)*radial)
                    for q in D_FORMS]
metal_functions = np.array(metal_functions)


def nitrogen_functions(frames):
    functions = []
    for axis, tangent, perp in frames:
        shifted = points - BOND_LENGTH*axis
        gaussian = np.exp(-NITROGEN_EXP*np.sum(shifted**2, axis=1))
        for direction in (-axis, tangent, perp):
            functions.append(normalised((shifted @ direction)*gaussian))
    return np.array(functions)


def overlaps(frames):
    return metal_functions @ nitrogen_functions(frames).T*cell


reference = [(np.array([0., 0., 1.]), np.array([1., 0., 0.]),
              np.array([0., 1., 0.]))]
ref = overlaps(reference)
ref_hops = dict(s=ref[0, 0], p_sigma=ref[3, 0], p_pi=ref[1, 1],
                d_sigma=ref[4, 0], d_pi=ref[7, 1])
pyramid = ligand_frames([0, 120, 240], 15)
distorted = ligand_frames([0, 130, 230])
ranks = []
for frames in (tris, pyramid, distorted):
    s_matrix = overlaps(frames)
    assert np.max(abs(s_matrix-coupling_matrix(frames, ref_hops))) < 1e-8
    ranks.append(np.linalg.matrix_rank(s_matrix, tol=1e-6))
assert ranks == [8, 8, 8]
s_tris = overlaps(tris)
d_rank = np.linalg.matrix_rank(s_tris[4:], tol=1e-6)
assert d_rank == 5
null_vector = np.linalg.svd(s_tris)[2][-1]
assert abs(abs(null_vector @ dark)-1) < 1e-8
assert np.max(abs(overlaps(pyramid) @ dark)) < 1e-8
f_values = normalised(points[:, 1]*(3*points[:, 0]**2-points[:, 1]**2)*radial)
f_overlap = f_values @ (nitrogen_functions(tris).T @ dark)*cell
assert abs(f_overlap) > 1e-3


def dark_level(e, c):
    projections = (dark @ c[9:18, :9])**2
    k = np.argmax(projections)
    return e[k], np.sum(c[:9, k]**2), projections[k]


# Levels and bond orders
energies, vectors = solve(tris)
dark_energy, dark_metal, dark_projection = dark_level(energies, vectors)
assert abs(dark_energy) < 1e-9 and dark_metal < 1e-12
assert abs(dark_projection-1) < 1e-9
mono_parts, mono_total = bond_orders(mono)
tris_parts, tris_total = bond_orders(tris)
assert tris_total <= ranks[0] and mono_total <= 3
assert tris_parts.sum() < mono_parts.sum()
assert tris_parts[1] < mono_parts[1]

# One acceptor shared by an imide pair and two amide pairs
ACCEPTOR_GAP, IMIDE_HOP, AMIDE_HOP = 4.0, 2.0, 1.5


def imide_loss(amide_count, amide_shift=0.0):
    hops = np.array([IMIDE_HOP] + [AMIDE_HOP]*amide_count)
    h = np.diag([ACCEPTOR_GAP, 0.0] + [amide_shift]*amide_count)
    h[0, 1:] = h[1:, 0] = hops
    _, c = np.linalg.eigh(h)
    return 2-2*np.sum(c[1, :len(hops)]**2)


def imide_loss_formula(amide_count):
    total2 = IMIDE_HOP**2 + amide_count*AMIDE_HOP**2
    x = 0.5*(1-ACCEPTOR_GAP/np.sqrt(ACCEPTOR_GAP**2+4*total2))
    return 2*x*IMIDE_HOP**2/total2


for count in (0, 1, 2, 5):
    assert abs(imide_loss(count)-imide_loss_formula(count)) < 1e-10
assert imide_loss(2) < imide_loss(0)

# Bending curvatures and finite-angle minima
threshold_free = softening(mono, pi_scale=0)
threshold_mono = softening(mono)
threshold_in = softening(tris, 1)
threshold_out = softening(tris, 2)
assert abs(threshold_free-4*BEND_COUPLING**2/STAR_LEVEL) < 1e-10
assert max(threshold_in, threshold_out) < threshold_free < STIFFNESS
step = 0.02
for frames, kind, scale in ((mono, 1, 0), (mono, 1, 1), (tris, 1, 1), (tris, 2, 1)):
    bend = np.zeros(len(frames))
    bend[0] = step
    e0 = total_energy(frames, 0*bend, STIFFNESS, kind, scale)
    ep = total_energy(frames, bend, STIFFNESS, kind, scale)
    em = total_energy(frames, -bend, STIFFNESS, kind, scale)
    # finite-step error is of order step squared
    assert abs((ep-2*e0+em)/step**2
               - (STIFFNESS-softening(frames, kind, scale))) < 2e-3

scan = np.radians(np.arange(0, 80.1, 0.5))


def best_bend(frames, stiffness, kind=1, scale=1.0):
    values = [total_energy(frames, np.full(len(frames), a), stiffness, kind, scale)
              for a in scan]
    return np.degrees(scan[np.argmin(values)])


window_stiffness = 0.5*(threshold_free+max(threshold_in, threshold_out))
free_stiff = best_bend(mono, STIFFNESS, scale=0)
tris_stiff = [best_bend(tris, STIFFNESS, k) for k in (1, 2)]
free_window = best_bend(mono, window_stiffness, scale=0)
tris_window = [best_bend(tris, window_stiffness, k) for k in (1, 2)]
assert free_stiff == 0 and max(tris_stiff) == 0
assert free_window > 5 and max(tris_window) == 0

# Sizes of neglected effects
F_LEVEL, F_HOP, NN_HOP, METAL_SHIFT, TEMPERATURE = 15.0, 0.5, 0.2, 2.0, 400.0
small = 1e-5


def f_angular(x, y):
    return np.sqrt(5/8)*y*(3*x*x-y*y)


f_pi = (f_angular(1, small)-f_angular(1, -small))/(2*small)/np.sqrt(6)
f_collective = ROOT3*f_pi*F_HOP
_, f_vectors = np.linalg.eigh([[0, f_collective], [f_collective, F_LEVEL]])
f_share = f_vectors[1, 0]**2
nn_energy, nn_metal, _ = dark_level(*solve(tris, through_space=NN_HOP))
assert abs(nn_energy-2*NN_HOP) < 1e-9 and nn_metal < 1e-12
_, distorted_share, _ = dark_level(*solve(distorted))
_, shifted_total = bond_orders(tris, METAL_SHIFT)
curvature = STIFFNESS-threshold_in
thermal = np.sqrt(Boltzmann*TEMPERATURE/elementary_charge/curvature)
_, thermal_share, _ = dark_level(*solve(tris, [thermal, 0, 0]))

print("MODEL INPUTS (rough, round values)")
print(f"N p, N sigma, N-C sigma* levels: 0, {SIGMA_LEVEL:.1f}, {STAR_LEVEL:.1f} eV")
print(f"metal d, s, p levels: {METAL_LEVELS[4]:.1f}, {METAL_LEVELS[0]:.1f}, {METAL_LEVELS[1]:.1f} eV")
print(f"d-sigma, d-pi couplings: {HOPS['d_sigma']:.1f}, {HOPS['d_pi']:.1f} eV")
print(f"s-sigma, p-sigma, p-pi couplings: {HOPS['s']:.1f}, {HOPS['p_sigma']:.1f}, {HOPS['p_pi']:.1f} eV")
print(f"bend coupling lambda: {BEND_COUPLING:.1f} eV; frame stiffness K: {STIFFNESS:.1f} eV/rad^2")
print("SYMMETRY AND OVERLAP")
print(f"M-N length for quadrature: {BOND_LENGTH:.3f} nm")
print(f"Gaussian exponents, metal and N: {METAL_EXP:.0f}, {NITROGEN_EXP:.0f} nm^-2")
print(f"illustrative d-sigma, d-pi overlaps: {ref[4, 0]:.3f}, {ref[7, 1]:.3f}")
print(f"nitrogen pairs: {3*len(tris)}; coupled pairs with s,p,d: {ranks[0]}; with d only: {d_rank}")
print(f"coupled pairs, pyramidal by 15 deg: {ranks[1]}; planar distorted: {ranks[2]}")
print(f"naive and maximum donated electron counts: {6*len(tris)}, {2*ranks[0]}")
print(f"upper bound on mean M-N order: {ranks[0]/3:.3f}")
print("LEVELS AND BOND ORDERS AT 180 DEGREES")
print("nine occupied tris(imide) levels: " + ", ".join(f"{x:.2f}" for x in energies[:9]) + " eV")
print(f"lowest empty level: {energies[9]:.2f} eV")
print(f"ligand-centred pair: energy {abs(dark_energy):.2f} eV, metal weight {dark_metal:.4f}")
print(f"its weight on each N: {dark[1]**2:.3f}")
for name, parts in (("single imide", mono_parts), ("tris(imide)", tris_parts)):
    print(f"{name} M-N order: {parts.sum():.3f}; sigma {parts[0]:.3f}, tangential {parts[1]:.3f}, perpendicular {parts[2]:.3f}")
print("DONOR COMPETITION FOR ONE ACCEPTOR")
print(f"acceptor gap, imide coupling, amide coupling: {ACCEPTOR_GAP:.1f}, {IMIDE_HOP:.1f}, {AMIDE_HOP:.1f} eV")
print(f"imide electron loss with 0, 2, 5 amides: {imide_loss(0):.3f}, {imide_loss(2):.3f}, {imide_loss(5):.3f}")
print(f"loss with 2 amides raised by 0.5 eV: {imide_loss(2, 0.5):.3f} electrons")
print("BENDING")
print(f"linearity threshold, undonated pair: {threshold_free:.3f} eV/rad^2")
print(f"linearity threshold, single imide: {threshold_mono:.3f} eV/rad^2")
print(f"tris(imide) thresholds, in and out of plane: {threshold_in:.3f}, {threshold_out:.3f} eV/rad^2")
print(f"curvature at K, undonated pair: {STIFFNESS-threshold_free:.3f} eV/rad^2")
print(f"curvature at K, single imide: {STIFFNESS-threshold_mono:.3f} eV/rad^2")
print(f"curvature at K, tris(imide) in plane: {curvature:.3f} eV/rad^2")
print(f"best M-N-C at K, undonated and tris: {180-free_stiff:.1f}, {180-max(tris_stiff):.1f} deg")
print(f"second K inside diagnostic window: {window_stiffness:.3f} eV/rad^2")
print(f"best M-N-C there, undonated and tris: {180-free_window:.1f}, {180-max(tris_window):.1f} deg")
print("NEGLECTED EFFECTS")
print(f"f acceptor level and coupling: {F_LEVEL:.1f}, {F_HOP:.1f} eV; f weight: {f_share:.5f}")
print(f"N...N coupling {NN_HOP:.1f} eV: pair energy {nn_energy:.2f} eV, metal weight {nn_metal:.4f}")
print(f"N-M-N angles 130,100,130 deg: pair metal weight {distorted_share:.5f}")
print(f"metal levels raised {METAL_SHIFT:.1f} eV: mean M-N order {shifted_total/3:.3f}")
print(f"classical rms bend at {TEMPERATURE:.0f} K: {np.degrees(thermal):.1f} deg per direction")
print(f"one N bent by that angle: pair metal weight {thermal_share:.5f}")
print("all tests passed")
```

Running it gives:

```
MODEL INPUTS (rough, round values)
N p, N sigma, N-C sigma* levels: 0, -3.0, 12.0 eV
metal d, s, p levels: 4.0, 6.0, 9.0 eV
d-sigma, d-pi couplings: 3.0, 2.0 eV
s-sigma, p-sigma, p-pi couplings: 2.5, 2.5, 1.0 eV
bend coupling lambda: 2.0 eV; frame stiffness K: 2.0 eV/rad^2
SYMMETRY AND OVERLAP
M-N length for quadrature: 0.175 nm
Gaussian exponents, metal and N: 100, 120 nm^-2
illustrative d-sigma, d-pi overlaps: 0.275, 0.356
nitrogen pairs: 9; coupled pairs with s,p,d: 8; with d only: 5
coupled pairs, pyramidal by 15 deg: 8; planar distorted: 8
naive and maximum donated electron counts: 18, 16
upper bound on mean M-N order: 2.667
LEVELS AND BOND ORDERS AT 180 DEGREES
nine occupied tris(imide) levels: -5.37, -4.90, -4.90, -1.16, -1.16, -1.06, -1.06, -0.32, -0.00 eV
lowest empty level: 4.36 eV
ligand-centred pair: energy 0.00 eV, metal weight 0.0000
its weight on each N: 0.333
single imide M-N order: 1.562; sigma 0.545, tangential 0.509, perpendicular 0.509
tris(imide) M-N order: 1.266; sigma 0.493, tangential 0.330, perpendicular 0.443
DONOR COMPETITION FOR ONE ACCEPTOR
acceptor gap, imide coupling, amide coupling: 4.0, 2.0, 1.5 eV
imide electron loss with 0, 2, 5 amides: 0.293, 0.204, 0.143
loss with 2 amides raised by 0.5 eV: 0.196 electrons
BENDING
linearity threshold, undonated pair: 1.333 eV/rad^2
linearity threshold, single imide: 1.054 eV/rad^2
tris(imide) thresholds, in and out of plane: 1.133, 1.080 eV/rad^2
curvature at K, undonated pair: 0.667 eV/rad^2
curvature at K, single imide: 0.946 eV/rad^2
curvature at K, tris(imide) in plane: 0.867 eV/rad^2
best M-N-C at K, undonated and tris: 180.0, 180.0 deg
second K inside diagnostic window: 1.233 eV/rad^2
best M-N-C there, undonated and tris: 158.5, 180.0 deg
NEGLECTED EFFECTS
f acceptor level and coupling: 15.0, 0.5 eV; f weight: 0.00310
N...N coupling 0.2 eV: pair energy 0.40 eV, metal weight 0.0000
N-M-N angles 130,100,130 deg: pair metal weight 0.00165
metal levels raised 2.0 eV: mean M-N order 0.940
classical rms bend at 400 K: 11.4 deg per direction
one N bent by that angle: pair metal weight 0.00001
all tests passed
```
